\section*{The RPA screened interaction as an exact sum over Casida modes, part 2}

The $GW$ self-energy needs the poles and residues of the screened interaction $W=\varepsilon^{-1}v$, $\varepsilon=1-v\chi_0$. In the direct random-phase approximation (RPA), $W$ is identical to a sum over modes:
\begin{equation}
W_{pq,rs}(z)=(pq|rs)+\sum_{m=1}^{N} w^m_{pq}w^m_{rs}\,\frac{2\Omega_m}{z^2-\Omega_m^2},
\qquad w^m_{pq}=\sqrt2\sum_{ia}(pq|ia)(X+Y)_{ia,m}.
\label{eq:result}
\end{equation}
Hartree atomic units are used. The reference is a closed-shell mean field with real orbitals $\phi_p$ and energies $\epsilon_p$; $i,j$ are doubly occupied, $a,b$ empty, $p,q,r,s$ any. Here $\rho_{pq}=\phi_p\phi_q$, $v=1/|\mathbf r-\mathbf r'|$, $(pq|rs)$ is the Coulomb integral of $\rho_{pq}$ with $\rho_{rs}$, and $K_{ia,jb}=(ia|jb)$. The $N$ gaps $\Delta_{ia}=\epsilon_a-\epsilon_i>0$ form the diagonal matrix $\Delta$; $z$ is a complex frequency and $\eta>0$ the broadening. The polarizability $\chi_0$ has the diagonal pair-space matrix $\pi$, $\pi_{ia}=4\Delta_{ia}/(z^2-\Delta_{ia}^2)$.

With $C=\Delta^2+4\Delta^{1/2}K\Delta^{1/2}$, $CZ=Z\Omega^2$, $Z^TZ=ZZ^T=1$ and $\Omega_m>0$,
\begin{equation}
T=X+Y=\Delta^{1/2}Z\Omega^{-1/2},\qquad U=X-Y=\Delta^{-1}T\Omega=\Delta^{-1/2}Z\Omega^{1/2}.
\label{eq:TU}
\end{equation}
Then $U^TT=1$, and with $A=\Delta+2K$, $B=2K$,
\begin{equation}
\begin{pmatrix}A&B\\B&A\end{pmatrix}\begin{pmatrix}X_m\\Y_m\end{pmatrix}
=\Omega_m\begin{pmatrix}1&0\\0&-1\end{pmatrix}\begin{pmatrix}X_m\\Y_m\end{pmatrix},
\label{eq:rpa}
\end{equation}
\begin{equation}
(\Delta+4K)T_m=\Omega_m^2\Delta^{-1}T_m .
\label{eq:half}
\end{equation}
These are singlets; triplets have $\Omega=\Delta_{ia}$ and do not enter $W$. An external potential with elements $b_{ia}$ drives amplitudes $x,y$:
\begin{align}
zx&=(\Delta+2K)x+2Ky+b=Ax+By+b,\label{eq:drive1}\\
-zy&=2Kx+(\Delta+2K)y+b=Bx+Ay+b,\label{eq:drive2}
\end{align}
The interacting response $\chi$ obeys
\begin{equation}
\chi(z)=4\Delta^{1/2}(z^2-C)^{-1}\Delta^{1/2}.
\label{eq:chi}
\end{equation}
\begin{equation}
\chi^{-1}=\tfrac14\big[z^2\Delta^{-1}-\Delta\big]-K=\pi^{-1}-K,
\label{eq:chiinv}
\end{equation}
\begin{equation}
\chi-\pi K\chi-\pi=\pi(\pi^{-1}-K)\chi-\pi=\pi-\pi=0 .
\label{eq:push}
\end{equation}
\begin{equation}
W_{pq,rs}=(pq|rs)+\sum_{ia,jb}(pq|ia)\,\chi_{ia,jb}\,(jb|rs).
\label{eq:Wchi}
\end{equation}
Factorizing $(pq|rs)=\sum_PL_{pq}^PL_{rs}^P$, with $L_o$ the occupied--empty rows of $L$, gives $K=L_oL_o^T$, $\tilde\varepsilon=1-L_o^T\pi L_o$, $W=L\tilde\varepsilon^{-1}L^T$ and
\begin{align}
\tilde\varepsilon\,(1+L_o^T\chi L_o)&=1+L_o^T\chi L_o-L_o^T\pi L_o-L_o^T\pi\,(L_oL_o^T)\,\chi L_o\nonumber\\
&=1+L_o^T[\chi-\pi-\pi K\chi]L_o=1 ,
\label{eq:pushmat}
\end{align}
The identity also holds for the non-symmetric dielectric matrix over fitting functions, if fitted integrals are used throughout.

\section{Determinant, poles and removable points}

For rectangular $M$, $G$ with both products defined, $\det(1-MG)=\det(1-GM)$. This follows from two factorizations of one block matrix,
\begin{equation}
\begin{pmatrix}1&M\\G&1\end{pmatrix}
=\begin{pmatrix}1-MG&M\\0&1\end{pmatrix}\begin{pmatrix}1&0\\G&1\end{pmatrix}
=\begin{pmatrix}1&0\\G&1\end{pmatrix}\begin{pmatrix}1&M\\0&1-GM\end{pmatrix},
\end{equation}
since the determinant of a block-triangular matrix is the product of the determinants of its diagonal blocks. With $M=L_o^T$ and $G=\pi L_o$,
\begin{align}
\det\tilde\varepsilon&=\det(1-\pi K)=\det\pi\,\det(\pi^{-1}-K)
=\det\pi\,\det\big[\tfrac14\Delta^{-1/2}(z^2-C)\Delta^{-1/2}\big]\nonumber\\
&=\prod_{ia}\frac{4\Delta_{ia}}{z^2-\Delta_{ia}^2}\cdot\frac{\prod_m(z^2-\Omega_m^2)}{\prod_{ia}4\Delta_{ia}}
=\frac{\prod_m(z^2-\Omega_m^2)}{\prod_{ia}(z^2-\Delta_{ia}^2)} .
\label{eq:det}
\end{align}
The zeros of $\det\tilde\varepsilon$ are Casida frequencies. Since $2\Omega_m/(z^2-\Omega_m^2)=1/(z-\Omega_m)-1/(z+\Omega_m)$, the poles of $W$ are simple, with residue $w^m_{pq}w^m_{rs}$ at $+\Omega_m$ and its negative at $-\Omega_m$ (summed over a degenerate level).

\subsection*{Dark modes}
Suppose $w^m_{pq}=0$ for all $pq$. Taking the occupied--empty pairs gives $KT_m=0$, hence $K\Delta^{1/2}Z_m=0$ and $CZ_m=\Delta^2Z_m=\Omega_m^2Z_m$. The vector $Z_m$ then lives only on pairs with $\Delta_{ia}=\Omega_m$, and Eq.~(\ref{eq:TU}) gives $T_m=U_m$, so $Y_m=0$. Conversely, if a combination of pair densities within one degenerate gap $\Delta_0$ vanishes identically, its coefficient vector is an eigenvector of $C$ with $\Omega=\Delta_0$ and $w=0$. Such a dark mode cancels between numerator and denominator of Eq.~(\ref{eq:det}) and is absent from $W$. The number of pole pairs $\pm\Omega_m$ of $W$ can thus be smaller than $N$.

\subsection*{The points $z=\pm\Delta_{ia}$}
Away from a finite set of points the two sides of Eq.~(\ref{eq:result}) are equal, so the limit of $\varepsilon^{-1}v$ at $z\to\Delta_{ia}$ is the value of the pole sum there, which is finite unless a bright mode happens to have that frequency. More can be said. Let $\mathcal V_o$ be the columns $(pq|ia)$. The corresponding columns of Eq.~(\ref{eq:Wchi}) are $\mathcal V_o(1+\chi K)$, and $\chi(\pi^{-1}-K)=1$ gives $1+\chi K=\chi\pi^{-1}$. Therefore
\begin{equation}
W_{pq,ia}(z)=[\mathcal V_o\chi]_{pq,ia}\,\frac{z^2-\Delta_{ia}^2}{4\Delta_{ia}} .
\label{eq:zero}
\end{equation}
The factor $\mathcal V_o\chi$ has poles only at bright modes, because its residues are proportional to $w^m$. If a bright mode happens to lie at $\Delta_{ia}$, its pole cancels the zero of the last factor and the element is finite but in general not zero. Otherwise $W_{pq,ia}(\pm\Delta_{ia})=0$ for all $pq$: a transition driven at its bare resonance responds infinitely to any potential that couples to it, and self-consistency forces the total potential to have no such component. In practice $\tilde\varepsilon$ becomes ill-conditioned near these points, while the pole sum does not.

\section{The role of $\eta$}

The retarded function at finite broadening is the function above at $z=\omega+i\eta$, on both sides, and the identity is exact. The time-ordered polarizability used in $GW$ shifts the two denominators oppositely,
\begin{equation}
\frac{1}{\omega-\Delta_{ia}+i\eta}-\frac{1}{\omega+\Delta_{ia}-i\eta}=\frac{2(\Delta_{ia}-i\eta)}{\omega^2-(\Delta_{ia}-i\eta)^2},
\end{equation}
which is $\Delta\to\Delta-i\eta$ at real $\omega$ and not a change of $z$. Equations~(\ref{eq:chiinv}) and (\ref{eq:pushmat}) are algebraic and survive, but $W$ then has the poles of the problem with $A\to A-i\eta$ and $B$ unchanged. Write Eq.~(\ref{eq:rpa}) as $\mathcal Mg=\Omega\Sigma g$ with $\mathcal M$ symmetric, $\Sigma=\mathrm{diag}(1,-1)$ and $g^T\Sigma g=1$. The first-order variation is $\delta\mathcal M\,g+\mathcal M\,\delta g=\delta\Omega\,\Sigma g+\Omega\Sigma\,\delta g$. Multiplying by $g^T$ and using $g^T\mathcal M=\Omega g^T\Sigma$ cancels the $\delta g$ terms, so for a non-degenerate mode, with $\delta\mathcal M=-i\eta$,
\begin{equation}
\delta\Omega_m=-i\eta\,(X_m^TX_m+Y_m^TY_m)=-i\eta\,(1+2Y_m^TY_m).
\end{equation}
This differs from the replacement $\Omega_m\to\Omega_m-i\eta$ in the pole sum, and the amplitudes also change at order $\eta$. The two time-ordered forms thus differ at order $\eta$. The shifted positive-frequency poles still lie below the real axis, so as $\eta\to0^+$ both tend to
\begin{equation}
W_{pq,rs}(\omega)=(pq|rs)+\sum_mw^m_{pq}w^m_{rs}\Big[\frac1{\omega-\Omega_m+i0}-\frac1{\omega+\Omega_m-i0}\Big].
\end{equation}

\section{Limits and failures}

For a single pair $C=\Delta^2+4\Delta K$, so $\Omega=\sqrt{\Delta(\Delta+4K)}$, which is $\Delta+2K$ to first order in $K/\Delta$, and $T^2=\Delta/\Omega$. The static response is $-4T^2/\Omega=-4\Delta/\Omega^2=-4/(\Delta+4K)$, in agreement with $(\pi^{-1}-K)^{-1}=(-\Delta/4-K)^{-1}$.

On the imaginary axis $z=iu$ every factor $2\Omega_m/(z^2-\Omega_m^2)=-2\Omega_m/(u^2+\Omega_m^2)$ is negative, so the diagonal elements of $W$ lie below the bare ones and rise monotonically to them. On the real axis above all poles every factor is positive, so there the diagonal elements approach the bare ones from above. At large $|z|$, Eq.~(\ref{eq:chi}) gives $\chi\to4\Delta/z^2$, which is also the limit of $\pi$; in terms of modes, $\sum_m\Omega_mT_mT_m^T=\Delta^{1/2}ZZ^T\Delta^{1/2}=\Delta$. This sum rule needs all $N$ modes (dark ones drop out once it is contracted with Coulomb integrals), and a truncated set of bright modes is an approximation to $\varepsilon^{-1}v$.

The Tamm--Dancoff approximation sets $B=0$. Equations~(\ref{eq:drive1}) and (\ref{eq:drive2}) then decouple, and $\chi=2[(z-A)^{-1}-(z+A)^{-1}]$. Its high-frequency limit is $4A/z^2$ in place of $4\Delta/z^2$, and for one pair its static value is $-4/(\Delta+2K)$ in place of $-4/(\Delta+4K)$. It is not the inverse of $1-v\chi_0$. Nor is the response obtained by adding exchange or an exchange--correlation kernel to $A$ and $B$ (time-dependent Hartree--Fock, the Bethe--Salpeter equation, time-dependent density-functional theory): Eq.~(\ref{eq:push}) requires the kernel in $\chi^{-1}$ to be the same $K$ that $v$ generates in $\varepsilon$.

For complex orbitals the resonant amplitude multiplies $\phi_i^*\phi_a$ and the antiresonant one its conjugate, so the transition density involves $X$ and $Y$ separately and $A-B$ is in general no longer $\Delta$. A pole form of $W$ still follows from the $2N$ problem, but the reduction as given here does not apply. A vanishing gap makes $\Delta^{-1/2}$ undefined, and a negative gap (a non-aufbau reference) destroys the positivity of $C$, so that $\Omega_m^2$ may be negative or complex. Fractional occupations change $\pi$ by occupation differences and require a larger pair space.

\section{Worked example (a): two transitions}

The chosen inputs are $\Delta=(0.5,\,1.0)$ Ha and one auxiliary function with $L_o=(0.3,\,0.2)$ and $L_{pp}=0.7$, in Ha$^{1/2}$. The bare element is $(pp|pp)=0.7^2=0.49$ Ha. The Casida matrix, in Ha$^2$, is
\begin{align}
C_{11}&=0.5^2+4(0.5)(0.3)^2=0.43,\qquad C_{22}=1.0^2+4(1.0)(0.2)^2=1.16,\nonumber\\
C_{12}&=4\sqrt{0.5\times1.0}\,(0.3)(0.2)=0.169706 .
\end{align}
Its eigenvalues $\tfrac12(C_{11}+C_{22})\mp[\tfrac14(C_{22}-C_{11})^2+C_{12}^2]^{1/2}$ are $\Omega^2=0.392477$ and $1.197523$ Ha$^2$, so $\Omega_1=0.626480$ Ha and $\Omega_2=1.094314$ Ha, each above its bare gap.

The amplitudes follow from Eq.~(\ref{eq:half}) multiplied by $\Delta$. Its first row, $(C_{11}-\Omega^2)T_1+4\Delta_1L_1L_2T_2=0$, fixes the ratio $T_2/T_1=-(0.43-\Omega^2)/[4(0.5)(0.3)(0.2)]$, and $U^TT=\Omega\sum_kT_k^2/\Delta_k=1$ fixes the scale. The results, with $X-Y=\Omega T_k/\Delta_k$, are
\begin{align}
\text{mode 1:}\quad &X+Y=(0.872302,\,-0.272764),\quad X-Y=(1.092959,\,-0.170881),\nonumber\\
\text{mode 2:}\quad &X+Y=(0.145933,\,0.933392),\quad X-Y=(0.319393,\,1.021424).
\end{align}
For mode 1 the normalization reads $0.872302\times1.092959+0.272764\times0.170881=1.0000$, and half the sum and half the difference give $X=(0.982630,-0.221822)$, $Y=(-0.110328,-0.050941)$. Although $Y$ is small, it lowers the leading amplitude from $0.982630$ in $X$ to $0.872302$ in $X+Y$. Each pole term of $W-v$ is quadratic in the vector $X+Y$, and with $X$ in its place $(w^1)^2$ would be $1.46$ times as large. The couplings are
\begin{align}
w^1&=\sqrt2\,(0.7)\,[0.3(0.872302)-0.2(0.272764)]=0.205056\ \text{Ha},\nonumber\\
w^2&=\sqrt2\,(0.7)\,[0.3(0.145933)+0.2(0.933392)]=0.228142\ \text{Ha},
\end{align}
with squares $0.042048$ and $0.052049$ Ha$^2$.

At $z=0$ the dielectric road has $\pi=(-8,-4)$ Ha$^{-1}$, $\tilde\varepsilon=1+0.3^2(8)+0.2^2(4)=1.88$ and $W=0.49/1.88=0.260638$ Ha. The pole road has the terms $-2(0.042048)/0.626480=-0.134236$ and $-2(0.052049)/1.094314=-0.095126$, so $W=0.49-0.134236-0.095126=0.260638$ Ha. Equation~(\ref{eq:det}) gives $0.392477\times1.197523/(0.5^2\times1.0^2)=1.88$.

At $z=0.8$ Ha, between the poles, $\pi_1=2/(0.8^2-0.5^2)=5.128205$ and $\pi_2=4/(0.8^2-1)=-11.111111$ Ha$^{-1}$, so $\tilde\varepsilon=1-0.3^2(5.128205)+0.2^2(11.111111)=0.982906$ and $W=0.49/0.982906=0.498522$ Ha. The pole terms are $+0.212846$ from the mode below and $-0.204324$ from the mode above, and $0.49+0.212846-0.204324=0.498522$ Ha. At $z=\Delta_1=0.5$ Ha the scalar $\tilde\varepsilon$ is infinite, and the pole terms $-0.369775$ and $-0.120225$ cancel the bare $0.49$. With one auxiliary function every potential couples to the resonant transition, so Eq.~(\ref{eq:zero}) makes the whole of $W$ vanish. The time-ordered mismatch at $\omega=0.8$ Ha is $6.275\times10^{-5}$ Ha for $\eta=10^{-3}$ Ha and $3.138\times10^{-5}$ Ha for $\eta=5\times10^{-4}$ Ha, a ratio of $2.000$, as a term linear in $\eta$ requires.

\section{Worked example (b): the chloride ion}

The chlorine atom is open-shell, so the closed-shell ion Cl$^-$ is used, with Hartree--Fock orbitals in the cc-pVDZ basis: 18 orbitals, 9 occupied, 81 pairs, $E_{\rm HF}=-459.542220$ Ha. The occupied levels 1s, 2s, 2p, 3s, 3p lie at $-104.458656$, $-10.179336$, $-7.645610$, $-0.692827$ and $-0.113308$ Ha. The nine empty orbitals form one p, one s and one d shell, with levels at $1.078045$, $1.148713$ and $1.344394$ Ha in that order. The non-degenerate one, called 4s, is at $1.148713$ Ha, since $\Delta_{3s,4s}=1.148713+0.692827=1.841540$ Ha. The smallest gap is $1.191354$ Ha and the lowest bright mode is at $1.230906$ Ha $=33.49$ eV. This is far above the threshold for detaching the outer electron, which is bound by a few eV: the basis has no diffuse functions, and the empty orbitals only discretize a continuum. The example tests the identity and is not a converged description of Cl$^-$; the digits quoted below belong to this basis only. In aug-cc-pVDZ and aug-cc-pVQZ the 3p level moves to $-0.151$ and $-0.150$ Ha, and the lowest bright mode moves to $13.2$ and $11.2$ eV, still falling. The static element $W_{3s3s,3s3s}(0)$ computed below moves from $0.457$ to $0.405$ and $0.404$ Ha ($W/v$ from $0.81$ to about $0.715$), while the bare element changes by less than $0.001$ Ha.

\subsection*{Dark modes and rank}
The nine products of a p shell with another p shell are $R(r)\,x_kx_l$, symmetric in $k,l$, so the three antisymmetric combinations (total angular momentum $L=1$) vanish. The fifteen products of a p and a d shell are cubic polynomials times a radial function; they have odd parity and span $L=1$ and $L=3$, ten functions, so the five $L=2$ combinations vanish. With two occupied p shells the count of dark modes is $2\times3+2\times5=16$, as computed. The same dependence explains the rank of the factorization. The 18 orbitals give $18\times19/2=171$ distinct products; three p shells form three pairs of shells with 3 null combinations each, and three p--d combinations have 5 each, so the rank is $171-9-15=147$, the printed value.

\subsection*{The element $W_{3s3s,3s3s}$}
The density $\rho_{3s3s}$ is spherical and couples only to $L=0$ modes, of which there are five: three s$\to$s and two p$\to$p.
\begin{center}
\begin{tabular}{ccc}
$\Omega_m$ (Ha) & $(w^m)^2$ (Ha$^2$) & $-2(w^m)^2/\Omega_m$ (Ha)\\
1.465030 & $4.2625\times10^{-2}$ & $-5.8190\times10^{-2}$\\
2.031432 & $5.0983\times10^{-2}$ & $-5.0194\times10^{-2}$\\
8.999722 & $1.1179\times10^{-3}$ & $-2.4843\times10^{-4}$\\
11.401013 & $3.4317\times10^{-4}$ & $-6.0200\times10^{-5}$\\
105.648785 & $6.0266\times10^{-6}$ & $-1.1409\times10^{-7}$
\end{tabular}
\end{center}
By their energies the last three are excitations out of 2p, 2s and 1s, and the first two are valence modes. With the bare value $0.566138$ Ha ($15.4054$ eV),
\begin{equation}
W(0)=0.566138-0.058190-0.050194-0.000248-0.000060=0.457445\ \text{Ha},
\end{equation}
to the rounding of the last digit, or $12.4477$ eV. The inverse of the $147\times147$ dielectric matrix gives the same $0.457445$ Ha. The ratio $W/v=0.808010$ shows weaker screening than the reciprocal of the largest eigenvalue of $\tilde\varepsilon(0)$, $1.833804$, would give. The ratio is an average of the eigenvalues of $\tilde\varepsilon^{-1}$ weighted by the squared components of $L_{3s3s}$, so it cannot lie below that reciprocal and reaches it only if $L_{3s3s}$ lies entirely in the eigenspace of the largest eigenvalue. The determinant $\det\tilde\varepsilon(0)=\prod_m\Omega_m^2/\prod_{ia}\Delta_{ia}^2$ is $68.489486$.

Both roads give $0.466384$ Ha at $z=0.5i$ and $0.520034$ Ha at $z=2i$, rising towards the bare value. At the real frequency $0.3$ Ha, below all poles, the screening is slightly stronger than static, $0.453779$ Ha. At $z=1.5+0.05i$, just above the mode at $1.465030$ Ha, $W=0.842310-0.580980\,i$ Ha, with the negative imaginary part of a retarded function. At $z=10+0.5i$, $W=0.570149-0.000876\,i$ Ha has a real part above the bare value. This is not yet the high-frequency limit, since the modes at $11.401013$ and $105.648785$ Ha lie higher: each term has the sign of $\mathrm{Re}\,z^2-\Omega_m^2$ in its real part, and the positive terms of the three lower modes outweigh the negative terms of the two upper ones. At $z=\Delta_{3s,4s}$, where $\tilde\varepsilon$ does not exist, the pole sum gives $0.384491$ Ha; this element is not zero, since Eq.~(\ref{eq:zero}) concerns only the elements $W_{pq,3s4s}$. With 76 fitting functions used consistently, $W(0)=0.457422$ Ha. The difference from $0.457445$ Ha is the fitting error, and the identity within the fitted integrals is unaffected.

\section{What the numerical check tests}

The numerical check verifies Eqs.~(\ref{eq:pushmat}) and (\ref{eq:det}) symbolically, as polynomial identities in $z^2$ for two pairs and two auxiliary functions. For Cl$^-$ it confirms that $X$ and $Y$ from Eq.~(\ref{eq:TU}) solve Eq.~(\ref{eq:rpa}) with $X^TX-Y^TY=1$, and that diagonalizing the non-symmetric spin-orbital problem returns the singlet $\Omega_m$ together with the triplet $\Delta_{ia}$, with an error below $2\times10^{-12}$ Ha. At 31 real, imaginary and complex frequencies it compares all elements $W_{pq,rs}$ from the pole sum with those from matrix inversion; the largest differences are $10^{-12}$ Ha for the symmetric matrix and $2\times10^{-12}$ Ha for the fitted non-symmetric one, and the determinant formula holds to $10^{-11}$ in relative terms. The static $W$ is also obtained without any response formula: the potential $\pm h\,v\rho_{3s3s}$ with $h=0.001$ is added to the Fock matrix, the orbitals are iterated to self-consistency with only the Hartree term updated, and the central difference of the total potential gives $0.457445$ Ha. Finally, contour integrals of the dielectric-side $W$ give the residue $5.0983\times10^{-2}$ Ha$^2$ at $2.031432$ Ha, equal to $(w^m)^2$, and the mean $0.384491$ Ha over a circle around $\Delta_{3s,4s}$. The mean of a function analytic inside a circle equals its value at the centre, and it agrees with the pole sum there.

\section*{Values computed for the example and the checks}
\begin{verbatim}
(a) model: Delta = 0.5 1.0 Ha; L_ov = 0.3 0.2, L_pp = 0.7 Ha^1/2
bare (pp|pp) = 0.490000 Ha
C11 C12 C22 = 0.430000 0.169706 1.160000 Ha^2
Omega^2 = 0.392477 1.197523 Ha^2; Omega = 0.626480 1.094314 Ha
mode 1: X+Y = 0.872302 -0.272764 X-Y = 1.092959 -0.170881
mode 1: X = 0.982630 -0.221822 Y = -0.110328 -0.050941
mode 2: X+Y = 0.145933 0.933392 X-Y = 0.319393 1.021424
mode 2: X = 0.232663 0.977408 Y = -0.086730 -0.044016
w = 0.205056 0.228142 Ha; w^2 = 0.042048 0.052049 Ha^2
z=0.0 Ha: pi = -8.000000 -4.000000 1/Ha; eps = 1.880000
z=0.0 Ha: pole terms = -0.134236 -0.095126 W poles 0.260638, v/eps 0.260638 Ha
z=0.8 Ha: pi = 5.128205 -11.111111 1/Ha; eps = 0.982906
z=0.8 Ha: pole terms = 0.212846 -0.204324 W poles 0.498522, v/eps 0.498522 Ha
z=0.5 Ha: pole terms = -0.369775 -0.120225 |W| = 0.000000 Ha
time-ordered mismatch, omega=0.8, eta=1e-03 Ha: 6.275e-05 Ha
time-ordered mismatch, omega=0.8, eta=5e-04 Ha: 3.138e-05 Ha
mismatch ratio = 2.000
(b) Cl- HF/cc-pVDZ: orbitals 18, occupied 9, pairs 81
factorization rank 147, fitting functions 76
E_HF = -459.542220 Ha; 1 Ha = 27.211386 eV
eps 1s 2s 2p 3s 3p = -104.458656 -10.179336 -7.645610 -0.692827 -0.113308 Ha
eps virtual levels = 1.078045 1.148713 1.344394 Ha
smallest Delta = 1.191354 Ha; dark modes = 16
lowest bright Omega = 1.230906 Ha = 33.4946 eV
Casida vs spin-orbital eigenvalues, max error < 2e-12 Ha
largest eigenvalue of eps(0) = 1.833804
bare (3s3s|3s3s) = 0.566138 Ha = 15.4054 eV
L=0 mode: Omega 1.465030 Ha, w^2 4.2625e-02 Ha^2, -2w^2/Omega -5.8190e-02 Ha
L=0 mode: Omega 2.031432 Ha, w^2 5.0983e-02 Ha^2, -2w^2/Omega -5.0194e-02 Ha
L=0 mode: Omega 8.999722 Ha, w^2 1.1179e-03 Ha^2, -2w^2/Omega -2.4843e-04 Ha
L=0 mode: Omega 11.401013 Ha, w^2 3.4317e-04 Ha^2, -2w^2/Omega -6.0200e-05 Ha
L=0 mode: Omega 105.648785 Ha, w^2 6.0266e-06 Ha^2, -2w^2/Omega -1.1409e-07 Ha
z=0+0i Ha: W poles 0.457445+0.000000j, eps 0.457445+0.000000j Ha
z=0+0.5i Ha: W poles 0.466384+0.000000j, eps 0.466384+0.000000j Ha
z=0+2i Ha: W poles 0.520034+0.000000j, eps 0.520034+0.000000j Ha
z=0.3+0i Ha: W poles 0.453779+0.000000j, eps 0.453779+0.000000j Ha
z=1.5+0.05i Ha: W poles 0.842310-0.580980j, eps 0.842310-0.580980j Ha
z=10+0.5i Ha: W poles 0.570149-0.000876j, eps 0.570149-0.000876j Ha
max over 31 z, all pq,rs: exact 1e-12 Ha, fitted 2e-12 Ha, det 1e-11
W(0) 3s3s = 0.457445 Ha = 12.4477 eV; W/v = 0.808010
W(0) 3s3s with fitted integrals = 0.457422 Ha
det eps(0) = 68.489486
finite-difference Hartree W(0) 3s3s (h=0.001) = 0.457445 Ha
residue at Omega=2.031432 Ha: contour 5.0983e-02, w^2 5.0983e-02 Ha^2
z=Delta(3s,4s)=1.841540 Ha: circle mean 0.384491, poles 0.384491 Ha
\end{verbatim}
